\section*{Adaptive collocation for an ionizing presheath joined to a non-neutral sheath}

\section{Zero Debye length}

A plasma fills the gap between two parallel walls. Electrons are in Boltzmann equilibrium, ions are a cold fluid without collisions, and each ion is born at rest at the rate $\nu$ per electron. Let $x=0$ be the mid-plane and $x=1$ the wall, in units of the half-gap $L$. Speeds are in $c_s=\sqrt{T_e/M}$ and densities in the central electron density $n_0$. The potential is $\phi=-\eta T_e/e$, with $T_e$ an energy, so $\eta$ rises from zero towards the wall and the electron density is $n=e^{-\eta}$.

If the Debye length vanishes, the ion density equals $n$. Ion continuity and momentum balance are
\begin{equation}
(nU)'=An,\qquad (nU^2)'=n\eta'=-n',\qquad A=\nu L/c_s .
\end{equation}
New ions bring no momentum, so the second equation has no source. Its integral, with $n=1$ and $U=0$ at the centre, is $n(1+U^2)=1$. Continuity then gives
\begin{equation}
\frac{(1-U^2)U'}{(1+U^2)^2}=\frac{A}{1+U^2}
\;\Rightarrow\;
\left(\frac{2}{1+U^2}-1\right)U'=A
\;\Rightarrow\;
2\arctan U-U=Ax .
\end{equation}
The left side has its maximum at $U=1$, where $U'$ diverges. The solution cannot pass this point. Nor can the wall lie before it: for $U<1$ a small charge separation makes the potential oscillate in space instead of growing into a sheath, as shown under stability below. In this limit the wall therefore lies at $U=1$:
\begin{equation}
A_0=\pi/2-1=0.5708,\quad n=\tfrac12,\quad \eta=\ln2,\quad nU=\tfrac12 .
\end{equation}
$A$ is thus an eigenvalue: ionization must balance wall loss.

A floating wall needs a much larger potential drop than $\ln2$. The missing drop sits in a space-charge sheath. Hence this presheath solution, called $\eta_0(x)$ below, cannot be the uniform limit up to the wall. The correct statement has two parts: $\eta\to\eta_0$ uniformly on $[0,1-\delta]$ for fixed $\delta>0$, and a sum of presheath and sheath solutions converges uniformly on all of $[0,1]$. The rates are derived below by formal matched asymptotics and tested numerically; this is not a rigorous proof.

\section{Equations for finite Debye length}

Let $N$ be the ion density, $\Gamma=NU$ the flux and $\varepsilon=\lambda_D/L$, with $\lambda_D$ taken at $n_0$ and $T_e$. Then
\begin{equation}
\Gamma'=An,\qquad (NU^2)'=N\eta',\qquad \varepsilon^2\eta''=N-n .
\end{equation}
Substitute $N=\varepsilon^2\eta''+e^{-\eta}$ in the momentum equation. Its right side becomes the derivative of $\varepsilon^2\eta'^2/2-e^{-\eta}$. With $F=\varepsilon\eta'$ and the central values,
\begin{equation}
NU^2=P\equiv 1-e^{-\eta}+F^2/2 .
\end{equation}
Since $N=\Gamma^2/(NU^2)$, the speed drops out:
\begin{equation}
\Gamma'=Ae^{-\eta},\qquad \eta'=\frac F\varepsilon,\qquad
F'=\frac1\varepsilon\left(\frac{\Gamma^2}{P}-e^{-\eta}\right).
\label{sys}
\end{equation}

At the centre $\Gamma=\eta=F=0$. At a floating wall the ion flux equals the one-way Maxwellian electron flux $n\sqrt{M/2\pi m}$, with $m$ the electron mass:
\begin{equation}
\eta+\ln\Gamma=\ln R,\qquad R=\sqrt{M/2\pi m}.
\label{wall}
\end{equation}
Three differential equations and one unknown constant $A$ match four conditions.

\paragraph{The singular centre.} Put $z=Ax$ and $\kappa=\varepsilon A$, so that $F=\kappa\,d\eta/dz$. Near $z=0$ try $\Gamma=z$, $\eta=az^2$. Then $P=aqz^2$ with $q=1+2\kappa^2a$, and Poisson's equation requires $q=1/(aq)$, so $a=1/q^2$. Now perturb $\eta$ by $\delta$. With $\Gamma^2/P^2=q^2/z^2$ and $\delta P=\delta+2\kappa^2az\,\delta'$, the leading terms are
\begin{equation}
\kappa^2z^2\delta''+2\kappa^2z\delta'+q^2\delta=0
\;\Rightarrow\;
\delta\propto z^{-1/2\pm i\sqrt{q^2/\kappa^2-1/4}} .
\end{equation}
Both modes blow up at the centre for small $\kappa$, so regularity removes them. The quotient $\Gamma^2/P$ is finite there but numerically $0/0$. Gauss points lie inside the intervals and never evaluate it.

\section{Asymptotic structure}

\paragraph{Sheath.} Write $\eta=\ln2+\chi$ and $s=(1-x)/\varepsilon$. Across a few Debye lengths ionization is negligible at leading order. Thus $\Gamma=\frac12$, and energy conservation from $U=1$ at $\chi=0$ gives $U^2=1+2\chi$. Insert $P=\Gamma U$ in the momentum integral:
\begin{equation}
\tfrac12\sqrt{1+2\chi}=1-\tfrac12e^{-\chi}+\tfrac12F^2
\;\Rightarrow\;
F^2=\sqrt{1+2\chi}+e^{-\chi}-2 .
\label{sheath}
\end{equation}
The constant, linear and quadratic terms cancel at small $\chi$, leaving $F^2\simeq\chi^3/3$. Because $d\chi/ds=-F$, the tail is $\chi\simeq12/s^2$. It is algebraic, so no sharp sheath edge exists.

\paragraph{Transition layer.} Let $\zeta=z-A_0$. Near $U=1-u$, the presheath has $dz/dU\simeq u$, hence $\zeta\simeq-u^2/2$, $\chi\simeq-u=-\sqrt{-2\zeta}$ and $\Gamma\simeq\frac12(1+\zeta)$ to first order in $\zeta$. Expanding to the needed order,
\begin{align}
\frac{\Gamma^2}{P}&\simeq\frac{\frac14(1+2\zeta)}{\frac12(1+\chi-\chi^2/2)}
\simeq\tfrac12\left(1+2\zeta-\chi+\tfrac32\chi^2\right),\\
e^{-\eta}&\simeq\tfrac12\left(1-\chi+\tfrac12\chi^2\right).
\end{align}
Their difference is the charge density, so
\begin{equation}
\kappa^2\frac{d^2\chi}{d\zeta^2}=\frac{\chi^2}{2}+\zeta .
\end{equation}
Set $\chi=\alpha Y$ and $\zeta=\beta t$. Requiring $Y''=6Y^2+t$ gives $\alpha\beta^2/(2\kappa^2)=6$ and $\beta^3/(\kappa^2\alpha)=1$, hence
\begin{equation}
\beta=12^{1/5}\kappa^{4/5},\qquad \alpha=12^{3/5}\kappa^{2/5}.
\end{equation}
The dropped term $F^2/2$ is of order $\alpha^3$ and is consistent with this truncation.

On the plasma side $Y\to-w$, $w=\sqrt{-t/6}$. Perturbations obey $d''=-12wd$ and oscillate; they continue the modes excluded at the centre. Their amplitude must therefore vanish. The smooth correction follows from $-12wd=-w''$ and $w''=-w/(4t^2)$: $d=-1/(48t^2)$. Integrating from these data gives a first pole at $t_p=2.384169$. Starts at $t=-30$ and $t=-20$ agree in $t_p$ within $10^{-5}$.

Near the pole $Y\simeq(t_p-t)^{-2}$. As $\alpha\beta^2=12\kappa^2$, this is $\chi\simeq12\kappa^2/(z_p-z)^2$, with $z_p=A_0+\beta t_p$. It joins the sheath tail. The distance from pole to wall is $b\kappa$, where
\begin{equation}
b=\lim_{\chi\to0}\left[\int_\chi^{\chi_w}\frac{d\chi'}{F(\chi')}-\sqrt{\frac{12}{\chi}}\right],\qquad \chi_w=\ln R .
\end{equation}
The last equality uses $\Gamma=\frac12$ in (\ref{wall}). Consequently
\begin{equation}
A=A_0+12^{1/5}t_p\,\kappa^{4/5}+b\kappa+\cdots .
\label{A}
\end{equation}
For NO$^+$ ions $b=4.668$, and the coefficient of $\kappa^{4/5}$ is $3.919$. The next correction should have relative size $\alpha$ in the layer, hence a shift of order $\alpha\beta\sim\kappa^{6/5}$.

\paragraph{Composite error.} The composite is $\eta_0(x)+\chi_s(s)$, where $\chi_s$ solves (\ref{sheath}) from $\chi_w$. Let $\tau=t_p-t$. In the layer $\chi_s\simeq\alpha/\tau^2$, while
\begin{equation}
\eta_0-\ln2\simeq-\sqrt{2(A-z)}=-\alpha\sqrt{\frac{\tau+b\kappa/\beta}{6}},
\end{equation}
because $A-z=\beta\tau+b\kappa$ and $2\beta/\alpha^2=1/6$. The largest error is therefore
\begin{equation}
E\simeq\alpha\,\sup_{\tau>0}\left|Y-\frac1{\tau^2}+\sqrt{\frac{\tau+b\kappa/\beta}{6}}\right| .
\label{E}
\end{equation}
It scales as $\varepsilon^{2/5}$. The supremum tends to $0.287$, slowly, since $b\kappa/\beta\sim\kappa^{1/5}$.

\section{The scheme}

Divide $[0,1]$ into $I$ intervals of lengths $h_i$. On each one, the derivative of $y=(\Gamma,\eta,F)$ is a quadratic polynomial fixed at $c_j=\frac12,\ \frac12\pm\sqrt{15}/10$. With $\ell_l$ the Lagrange polynomials on these points, define $a_{jl}=\int_0^{c_j}\ell_l$ and $\omega_l=\int_0^1\ell_l$. The unknown increments $W_{ij}$ satisfy
\begin{align}
W_{ij}&=h_i f\!\left(y_i+\sum_l a_{jl}W_{il},A\right),\\
y_{i+1}&=y_i+\sum_l\omega_lW_{il}.
\end{align}
Linearizing the first line at the current iterate gives
\begin{equation}
\delta W_{ij}-h_iJ_{ij}\sum_l a_{jl}\delta W_{il}
=h_iJ_{ij}\delta y_i+h_i f_{A,ij}\delta A+r_{ij},
\end{equation}
where $r_{ij}=h_if_{ij}-W_{ij}$ and $f_A=(e^{-\eta},0,0)$. With $Q=\Gamma/P$, the last row of $J$ is
\begin{equation}
\frac1\varepsilon\left(2Q,\;(1-Q^2)e^{-\eta},\;-Q^2F\right).
\end{equation}
The other nonzero entries are $J_{\Gamma\eta}=-Ae^{-\eta}$ and $J_{\eta F}=1/\varepsilon$.

Each interval needs one $9\times9$ factorization with five right sides: three for $\delta y_i$, one for $\delta A$, one for the residual. This eliminates $\delta W$. The node equations form a block-bidiagonal matrix, bordered by a column for $\delta A$ and a row for the wall condition, with $3I+1$ unknowns after $y_0=0$ is imposed. Stage work and storage grow as $I$; so does the sparse solve if elimination preserves the narrow bordered structure.

\paragraph{Mesh.} Place the nodes at equal steps of
\begin{equation}
g(x)=6x+\ln(1+\eta').
\end{equation}
The first term resolves the bulk. The second limits the relative change of field per interval, so the algebraic tails on both sides of the layer receive nodes in every decade. Since $\eta'$ increases monotonically from zero, the total is $6+\ln(1+F_w/\varepsilon)$. Holding the step $\Delta g$ fixed as $\varepsilon\to0$ costs only $O(\ln(1/\varepsilon))$ intervals.

\paragraph{Continuation.} The layers move and shrink with $\varepsilon$, so a guess on a fixed mesh soon fails to overlap them. Instead, extrapolate at fixed node number, linearly in $\ln\varepsilon$: the quantities $\ln h_i$, $y_i$, $W_{ij}$ and $A$. Positive interval lengths are then guaranteed.

\begin{verbatim}
obtain two solutions at large eps by marching
for each smaller eps:
    predict ln h, y, W, A from two solutions
    rescale h so that its sum is 1
    repeat Newton:
        eliminate W on each interval
        solve bordered system for dy and dA
        halve step while a stage eta <= 0
                      or wall flux <= 0
    until the full correction is below 1e-9
    redistribute nodes equally in g
    transfer the polynomial; repeat Newton
at selected eps:
    bisect all intervals; solve again
    error = largest change at old nodes or in A
\end{verbatim}
The example of the next sections uses $I=200$ and $400$ after bisection. If the error exceeds its target, accept the bisected mesh and bisect again.

\section{Stability and failure modes}

In the smooth presheath $Q^2=1/U^2$. Neglecting the small field term, a perturbation obeys
\begin{equation}
\kappa^2\frac{d^2\delta}{dz^2}=-n\left(\frac1{U^2}-1\right)\delta .
\end{equation}
It oscillates for $U<1$ and grows or decays exponentially for $U>1$. The wall condition controls the growing part, which is why a boundary-value solver is natural.

The mesh leaves the rapid presheath oscillation unresolved. For $v'=i\theta v$ with constant $\theta$, one interval multiplies $v$ by $R_G(i\theta h)$. The Gauss points are symmetric, so reversing the interval reverses the scheme: $R_G(\xi)R_G(-\xi)=1$. Its coefficients are real, so $R_G(-i\theta h)$ is the conjugate of $R_G(i\theta h)$. Hence $|R_G|=1$ for every step length. An unresolved oscillation is neither amplified nor damped in this local model. A poor guess can therefore leave ripples that Newton iteration, not numerical damping, must remove.

An explicit march has to resolve the oscillation for stability. From a fixed starting point $z_0>0$, the accumulated phase is proportional to $1/\kappa$, and for small $\kappa$ so is the number of steps. The phase also grows as $\ln(1/z_0)$, because the local frequency is about $1/(\kappa z)$ near the centre. The march remains useful as an independent check at moderate $\varepsilon$.

Four failures need separate treatment:
\begin{itemize}
\item A nonpositive stage $\eta$ can make $P$ vanish. Shorten the Newton step or the continuation step.
\item Evaluating $1-e^{-\eta}$ by subtraction loses digits near the centre. Use a function designed for $e^{-\eta}-1$.
\item In (\ref{sheath}) three orders cancel. For $\chi<0.01$ use $F^2=\chi^3/3-7\chi^4/12+13\chi^5/15-59\chi^6/45$.
\item Wall distances formed as $1-x$ lose digits when $\varepsilon$ is tiny. In double precision, a rounding error near $10^{-16}$ is a few parts in $10^{10}$ of the last interval at $\varepsilon=10^{-6}$. For much smaller $\varepsilon$, store distances from the wall.
\end{itemize}

\section{Reading the convergence data}

The numerical output follows this text. From $\varepsilon=10^{-2}$ to $10^{-6}$, with 200 intervals throughout, the estimated error stays below $6\times10^{-7}$ in the dimensionless unknowns and $A$. This supports uniform accuracy over the tested range. At fixed $I$ it does not prove it for all $\varepsilon$, because $\Delta g$ grows logarithmically.

On $x\le0.9$ the error of $\eta_0$ falls to $9.5\times10^{-5}$ at $\varepsilon=10^{-6}$. Its cause is the eigenvalue shift. Since $d\eta_0/dz=2U/(1-U^2)$ and $U=0.678$ at $x=0.9$, the expected error is
\begin{equation}
2.51\times0.9\times(0.570838-0.570796)=9.5\times10^{-5}.
\end{equation}
The measured order over the last decade is $0.816$, slightly above $4/5$ because $b\kappa$ still contributes. Over the whole gap the error instead tends to $\chi_w=4.536$: refining the mesh cannot cure a missing sheath.

The composite error falls from $0.109$ to $0.0044$, with final order $0.411$. Divided by $\alpha$ it is $0.310$ at $\varepsilon=10^{-6}$, against $0.315$ from (\ref{E}). At $\varepsilon=10^{-2}$ the corresponding values are $0.184$ and $0.465$; there $\alpha\simeq0.6$, and leading-order theory is not quantitative.

After subtracting the terms in (\ref{A}), the remainder divided by $\kappa$ changes from $-0.573$ to $-0.360$ over the last decade. The remainder thus scales as $\kappa^{1.20}$, in agreement with the expected $6/5$.

\section{A nitric oxide plasma}

Consider a floating wafer in a low-pressure nitric oxide plasma. Rough parameters are $T_e=5$ eV, $n_0=10^{11}$ cm$^{-3}$, $L=3$ cm, pressure $0.5$ mTorr and gas at 300 K. The ion is NO$^+$. Then $\lambda_D=52.6\ \mu$m and $\varepsilon=0.00526/3=1.75\times10^{-3}$.

Collocation gives $A=0.58989$. Marching the original four equations for $\Gamma,U,\eta,F$, with the momentum integral used only for the starting value of $U$ near the centre, agrees within $2\times10^{-6}$ in both $A$ and the value of $\eta$ at $x=0.5$. With $\kappa=1.034\times10^{-3}$, equation (\ref{A}) gives
\begin{equation}
0.5708+0.0160+0.0048=0.5916 ,
\end{equation}
which overstates the shift from $A_0$ by about 9\%. For $c_s=4.01\times10^5$ cm/s the ionization frequency is
\begin{equation}
\nu=0.590\times4.01\times10^5/3=7.9\times10^4\ \mathrm{s^{-1}} .
\end{equation}

The centre-to-wall drop is about 26 V, the wall field 1.0 kV/cm and the ion current density 3.3 mA/cm$^2$. More digits are kept below only to compare solutions of the same model. Ions reach $U=1$ at 0.80 mm from the wall, or 15 Debye lengths, after a drop of 3.48 V. The limit is $T_e\ln2/e=3.47$ V. The transition scale $\beta L/A$ is 0.34 mm, wider than $\lambda_D$. At 0.30 mm from the wall, ion and electron densities are $3.15$ and $2.25\times10^{10}$ cm$^{-3}$; at 3 mm they differ by less than 0.01\%.

\paragraph{Collisions.} For constant mean free path $\lambda_i$, charge exchange adds $-CnU^2$ to the quasineutral momentum equation, with $C=L/\lambda_i$. Eliminating $n'/n=(A-U')/U$ yields
\begin{equation}
(1-U^2)U'=A(1+U^2)+CU^3 .
\end{equation}
A rough cross-section of $5\times10^{-15}$ cm$^2$ gives $\lambda_i=12.4$ cm and $C=0.24$. Requiring $U=1$ at $x=1$ lowers $A$ from $0.571$ to $0.555$, and integrating $n'/n$ lowers the edge flux from $0.500$ to $0.486$.

\paragraph{Ion velocity spread.} Ions born at different potentials do not share one speed. In the collisionless quasineutral limit, with $\Gamma$ a function of $\eta$,
\begin{equation}
e^{-\eta}=\int_0^\eta\frac{d\Gamma/d\eta'}{\sqrt{2(\eta-\eta')}}\,d\eta' .
\end{equation}
Multiply by $(H-\eta)^{-1/2}$ and integrate to $H$. The inner integral is $\pi$, so $\Gamma(H)=(2\sqrt2/\pi)D(\sqrt H)$, where $D(v)=e^{-v^2}\int_0^v e^{t^2}dt$. The edge is at the maximum of $D$: $\eta=0.854$, $\Gamma=0.487$. Since $A\,dx=e^\eta d\Gamma$, integration gives $A=0.572$. The fluid model thus gets $A$ within 0.3\% and flux within 3\% of this kinetic limit, but makes the potential drop from the centre to the edge 0.8 V too small.

\paragraph{Limits of the example.} At ten times the chosen pressure, 5 mTorr, the same cross-section gives $C=2.4$, and the collisionless eigenvalue is no longer suitable. The required ionization coefficient is $4.9\times10^{-9}$ cm$^3$/s. A Maxwellian average with a threshold of 9.3 eV and cross-section slope $7\times10^{-18}$ cm$^2$/eV gives about $3\times10^{-9}$; the chosen temperature and pressure are therefore compatible only roughly. The Maxwellian electron tail is itself an assumption. At 26 eV an electron slows down on other electrons only over tens of metres, far more than the 6 cm between the walls, so these collisions do not refill the tail that the walls drain. A rough energy-diffusion estimate gives a collisional refill above 26 eV of order $5\times10^3$ s$^{-1}$ per electron, less than a tenth of $\nu$. Unless the heating mechanism keeps the tail filled, the real floating drop could be about half the 26 V found here, and the wall field and ionization coefficient would also fall below the Maxwellian values. The gas temperature is 0.5\% of $T_e$. Dissociative recombination of NO$^+$, absent from the continuity equation, removes ions at roughly one to a few per cent of $\nu$ at this density. Dissociation, negative ions, secondary electrons, magnetic fields and radio-frequency bias are omitted, and their effects are not estimated here.

\section{A strongly biased wall}

Suppose both walls are held at the same steady negative bias. They then draw a net ion current, so another electrode, not included in this model, must collect the electrons. Replace (\ref{wall}) by a prescribed $\eta(1)=\eta_w$; the interior scheme is unchanged. When $\chi_w\gg1$, most of the sheath has $F^2\simeq\sqrt{2\chi}$, so its thickness in Debye lengths is
\begin{equation}
s_w\simeq\int_0^{\chi_w}\frac{d\chi}{(2\chi)^{1/4}}
=\frac{4}{3\,2^{1/4}}\chi_w^{3/4}.
\end{equation}
This is the Child law in the present units. Its relative error falls only as $\chi_w^{-1/2}$: at $\chi_w=100$ it gives 35 Debye lengths, whereas integrating $1/F$ from (\ref{sheath}) between $\chi=1$ and the wall gives 42. The sheath is thin compared with the gap only if $\varepsilon\chi_w^{3/4}\ll1$, not merely $\varepsilon\ll1$. If that condition fails, the sheath occupies a finite part of the gap, and $\eta_0(x)$, which stretches the presheath to the wall, no longer describes the bulk. Equation (\ref{A}) is less restricted. A thick sheath contains almost no electrons, so it adds length but almost no ionization. For small $\kappa$ the equation can therefore still serve as an estimate if $b$ is evaluated at the actual $\chi_w=\eta_w-\ln2$. Its accuracy at strong bias is not tested here.

\section*{Computed values}
\begin{verbatim}
Limit eigenvalue A0 = 0.570796
Transition pole t_p = 2.384169
Coefficient of kappa^(4/5) in A = 3.91898
Sheath offset b = 4.66758
Limit of composite error/alpha = 0.2866
Collocation intervals: 200, checked with 400
eps | A | error estimate | (last interval)/eps
1e-02 | 0.65486477 | 1.3e-09 | 0.131
1e-03 | 0.58277122 | 7.7e-08 | 0.213
1e-04 | 0.57259385 | 5.8e-07 | 0.258
1e-05 | 0.57107005 | 4.6e-07 | 0.295
1e-06 | 0.57083845 | 3.6e-07 | 0.331
eps | max eta error: presheath x<=0.9 | presheath all x | composite
1e-02 | 3.614e-01 | 4.488 | 1.0942e-01
1e-03 | 2.879e-02 | 4.528 | 6.6850e-02
1e-04 | 4.094e-03 | 4.534 | 2.8497e-02
1e-05 | 6.195e-04 | 4.536 | 1.1263e-02
1e-06 | 9.461e-05 | 4.536 | 4.3759e-03
eps | composite error/alpha | predicted | A-shift ratio | rest/kappa
1e-02 | 0.1841 | 0.4653 | 0.7626 | -2.5438
1e-03 | 0.2961 | 0.3999 | 0.9137 | -1.5004
1e-04 | 0.3193 | 0.3587 | 0.9668 | -0.9191
1e-05 | 0.3173 | 0.3322 | 0.9869 | -0.5726
1e-06 | 0.3097 | 0.3154 | 0.9948 | -0.3597
Order in eps, last decade: presheath x<=0.9 0.816, composite 0.411
Example: Te 5.0 eV, n0 1.0e+11 cm^-3, half-gap 3.0 cm, 0.50 mTorr, 300 K
Debye length 52.57 um, eps 1.7522e-03, Bohm speed 4.010e+05 cm/s
A collocation 0.5898851, A marched 0.5898851
Ionization frequency 7.884e+04 1/s
Centre-to-wall potential drop 26.08 V
Field at wall 1048.2 V/cm
Ion current density at wall 3.252 mA/cm^2
Directed ion energy at wall 25.03 eV
Bohm speed reached 797.1 um from wall, potential drop there 3.482 V
Transition length beta*L/A = 341.7 um
x (cm) | potential drop (V) | ion, electron density (1e10 cm^-3)
1.500 | 0.472 | 9.0998, 9.0997
2.700 | 2.131 | 6.5299, 6.5295
2.970 | 7.466 | 3.1535, 2.2467
3.000 | 26.083 | 1.5999, 0.0543
Rough inputs: ion-neutral 5.0e-15 cm^2, ionization slope 7.0e-18 cm^2/eV
Rough ionization energy 9.3 eV
Ion mean free path 12.43 cm, half-gap/path 0.241
With collisions (quasineutral): A 0.5549, edge flux 0.4858 (without: 0.5000)
Kinetic ions (quasineutral): A 0.5721, edge flux 0.4871, edge eta 0.8540
Gas temperature / Te = 0.0052
Missing electron fraction at Bohm point 1.32e-03
Ionization rate coefficient: needed 4.90e-09, rough estimate 3.15e-09 cm^3/s
\end{verbatim}
